# Rank deficiency of potential fitting: the assumption of a spherical grid

## Definitions

Point charges occupy $N$ fixed sites $\mathbf r_i=r_i\mathbf n_i$ with $r_i\le d$; the $\mathbf n_i$ are unit vectors, and $\cos\gamma_{ij}=\mathbf n_i\cdot\mathbf n_j$. The charges are fitted by least squares to a reference potential on a grid, taken to be the continuous surface $\rho(\mathbf n)\,\mathbf n$ with $\rho>d$ in every direction $\mathbf n$. Equal solid angles carry equal weight, whatever the shape of the surface, and $\langle\cdot\rangle$ denotes the average over directions.

A *pattern* $p$ is a set of changes $p_i$ of the charges, in units of the elementary charge $e$. Its potential $V$ on the grid, in units of $e/4\pi\varepsilon_0$, and its root-mean-square *signal* $s$ are given by

$$V(\mathbf n)=\sum_i\frac{p_i}{|\rho\mathbf n-\mathbf r_i|},\qquad s^2=\langle V^2\rangle=\sum_{ij}p_iA_{ij}p_j. \tag{1}$$

The singular values $\sigma_1\ge\sigma_2\ge\dots$ of the fit are the square roots of the eigenvalues of the symmetric matrix $A$.

Let a set of charges minimise the mean-square misfit at fixed total charge, and add $\xi$ times a neutral pattern. The term linear in $\xi$ vanishes at the minimum, so the misfit rises by $(\xi es/4\pi\varepsilon_0)^2$. If a rise of up to $\tau^2$ is tolerated, the amplitude $\xi$ is undetermined within $\pm\Delta$, where

$$\Delta=\frac{4\pi\varepsilon_0\tau}{e\,s}. \tag{2}$$

For a reference radius $R>d$, put $t=d/R$ and

$$u_l(\mathbf n)=\frac1{R^{l+1}}\sum_i p_i\,r_i^l\,P_l(\mathbf n\cdot\mathbf n_i), \tag{3}$$

with $P_l$ the Legendre polynomial. The function $u_l$ is a spherical harmonic of degree $l$, linear in the $2l+1$ multipole moments of rank $l$. The *rank* of a pattern is the lowest $l$ for which $u_l$ does not vanish. The limit $t\to0$ is taken by increasing $R$ at fixed sites and fixed pattern. The signal on the sphere $\rho=R$ is written $s_0$, and $\delta s=s-s_0$.

## Statements

**1. Spherical grid.** For $\rho=R$,

$$A_{ij}=\sum_{l=0}^\infty\frac{(r_ir_j)^l\,P_l(\cos\gamma_{ij})}{(2l+1)R^{2l+2}}. \tag{4}$$

A pattern of rank $l$ has a signal of order $t^l/(R\sqrt{2l+1})$. For every integer $L\ge0$ with $(L+1)^2<N$,

$$\frac{\sigma_{(L+1)^2+1}}{\sigma_1}\le\frac{t^{L+1}}{\sqrt{(2L+3)(1-t^2)}}. \tag{5}$$

At a small relative tolerance $\epsilon$, at most $(L+1)^2$ singular values therefore exceed $\epsilon\sigma_1$, with $L$ growing as $\ln\epsilon/\ln t$, whatever the number of sites.

**2. Deformed grid.** If the radius varies between $\rho_->d$ and $\rho_+$, the bound becomes

$$\frac{\sigma_{(L+1)^2+1}}{\sigma_1}\le\frac{\rho_++d}{\rho_--d}\left(\frac d{\rho_-}\right)^{L+1}. \tag{6}$$

For $\rho=R[1+\eta f(\mathbf n)]$ with $|\eta|\max|f|<1-t$, the first correction to (4) is

$$\delta A_{ij}=-\eta\sum_{l,l'}(l+l'+2)\frac{r_i^l\,r_j^{l'}}{R^{l+l'+2}}\,\big\langle f\,P_l(\mathbf n\cdot\mathbf n_i)\,P_{l'}(\mathbf n\cdot\mathbf n_j)\big\rangle, \tag{7}$$

and the signal of a pattern of rank $l$ changes by

$$\frac{\delta s}{s_0}=-(l+1)\,\eta\,\frac{\langle f u_l^2\rangle}{\langle u_l^2\rangle}+O(\eta t,\eta^2). \tag{8}$$

**3. Central carbon of neopentane.** The molecule is represented by a model with an assumed regular tetrahedral geometry. The central carbon is at the origin and the four methyl carbons are at $d\,\mathbf a_k$, where $\sqrt3\,\mathbf a_k=(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$, $(-1,-1,1)$. The hydrogen charges are held fixed, so the five carbons are the sites. The neutral pattern

$$w=\left(1,-\tfrac14,-\tfrac14,-\tfrac14,-\tfrac14\right)$$

moves one unit of charge from the methyl carbons to the centre. It has rank 3, and

$$s_0^2=\frac{5\,t^6}{63R^2}\left[1+\frac{49}{135}t^2+O(t^4)\right]. \tag{9}$$

With $\mathbf n=(x,y,z)$, the three lowest non-constant harmonics of tetrahedral symmetry, normalised to 1 at $\mathbf a_k$, are

$$K_3=3\sqrt3\,xyz,\qquad K_4=\tfrac94-\tfrac{15}4\left(x^4+y^4+z^4\right),\qquad K_6=\tfrac{77}{32}\left(K_3^2-\tfrac9{35}-\tfrac{18}{55}K_4\right).$$

Each has zero average, so $R$ remains the mean radius when it is used as $f$. The two even shapes give

$$\frac{\delta s}{s_0}=-\frac{24}{11}\,\eta\quad(f=K_4),\qquad\frac{\delta s}{s_0}=-\frac{180}{143}\,\eta\quad(f=K_6), \tag{10}$$

with remainders $O(\eta t^2,\eta^2)$. For the odd shape the explicit term of (8) vanishes, and

$$\frac{\delta s}{s_0}=-\frac{126}{55}\,\eta t+\frac{1458}{143}\,\eta^2\quad(f=K_3), \tag{11}$$

with a remainder of fourth order in $\eta$ and $t$ taken together.

## Where the sphere enters

Since $\rho>r_i$, each inverse distance in (1) has a convergent Legendre expansion. Collecting terms with (3) gives $V=\sum_l(R/\rho)^{l+1}u_l$, and hence

$$s^2=\sum_{l,l'}\Big\langle\Big(\frac R\rho\Big)^{l+l'+2}u_l\,u_{l'}\Big\rangle. \tag{12}$$

No shape has been assumed up to this point. The sphere enters in the next step, where it sets the factor $(R/\rho)^{l+l'+2}$ equal to 1. The remaining average is then given by the addition theorem and the orthogonality of spherical harmonics:

$$\big\langle P_l(\mathbf n\cdot\mathbf n_i)\,P_{l'}(\mathbf n\cdot\mathbf n_j)\big\rangle=\frac{\delta_{ll'}}{2l+1}\,P_l(\cos\gamma_{ij}).$$

The double sum collapses to $s_0^2=\sum_l\langle u_l^2\rangle$, which is (4). For a pattern of rank $l$ its first term is

$$\langle u_l^2\rangle=\frac{C_l^2\,t^{2l}}{(2l+1)R^2},\qquad C_l^2=\sum_{ij}p_ip_j\Big(\frac{r_ir_j}{d^2}\Big)^lP_l(\cos\gamma_{ij}).$$

The constant $C_l$ does not depend on $R$, which establishes the order of the signal in statement 1.

To obtain (5), note that the ranks $0$ to $L$ comprise $(L+1)^2$ moments. All of them vanish on a subspace of patterns of dimension at least $N-(L+1)^2$. The bound $|P_l|\le1$ and the Cauchy–Schwarz inequality give $C_l^2\le(\sum_i|p_i|)^2\le N\|p\|^2$, with $\|p\|$ the Euclidean norm. On that subspace, summing a geometric series,

$$s_0^2\le\frac{N\|p\|^2\,t^{2L+2}}{(2L+3)(1-t^2)R^2}.$$

By the Courant–Fischer theorem the coefficient of $\|p\|^2$ bounds the square of singular value number $(L+1)^2+1$. The uniform pattern $p_i=N^{-1/2}$ has $\langle u_0^2\rangle=N/R^2$, so $\sigma_1^2\ge N/R^2$. The factor $N$ cancels in the ratio, and (5) follows. Its right side is at most $\epsilon$ once $L+1\ge\ln(\epsilon\sqrt{1-t^2})/\ln t$.

## The count without the sphere

The subspace just used is defined by the moments of the sites and does not depend on the grid. On any admissible surface, a pattern in it satisfies at every point

$$|V|\le\sqrt N\,\|p\|\sum_{l>L}\frac{d^l}{\rho_-^{l+1}}=\frac{\sqrt N\,\|p\|}{\rho_--d}\Big(\frac d{\rho_-}\Big)^{L+1}.$$

No site is farther than $\rho_++d$ from a grid point, so the uniform pattern has $V\ge\sqrt N/(\rho_++d)$ everywhere, and $\sigma_1$ is at least this large. The Courant–Fischer theorem then gives (6). The number of determined combinations is thus still bounded independently of $N$, with $\ln(d/\rho_-)$ in place of $\ln t$. What the sphere supplies is the separation of the ranks and the weight $1/(2l+1)$ of each.

## The first correction

Insert $\rho=R(1+\eta f)$ in (12), write $m=l+l'+2$ and expand $(1+\eta f)^{-m}$ by the binomial series:

$$s^2=s_0^2-\eta\sum_{l,l'}m\,\langle f u_lu_{l'}\rangle+\frac{\eta^2}2\sum_{l,l'}m(m+1)\langle f^2u_lu_{l'}\rangle+O(\eta^3). \tag{13}$$

The rearrangement is allowed because $|u_l|\le t^l\sum_i|p_i|/R$, while the binomial series is dominated by that of $(1-|\eta|\max|f|)^{-m}$. The whole expansion therefore converges absolutely under the condition in statement 2. Reading off the coefficient of $p_ip_j$ in the linear term gives (7).

On the sphere, $R\,\partial V/\partial\rho=-\sum_l(l+1)u_l$. Splitting $m$ into $(l+1)+(l'+1)$ sums the linear term over all ranks:

$$\frac{\delta s}{s_0}=\eta R\,\frac{\langle f\,V\,\partial V/\partial\rho\rangle_{\rho=R}}{s_0^2}+O(\eta^2). \tag{14}$$

For a pattern of rank $l$, each further unit of $l$ or $l'$ in (13) costs a factor $t$. The leading linear term is the diagonal one, $-(2l+2)\eta\langle fu_l^2\rangle$. Dividing by $2s_0^2$ gives (8). Since $s_0\propto R^{-l-1}$ at leading order, (8) says that the deformed grid acts as a sphere of radius

$$R_{\rm eff}=R\left[1+\eta\,\frac{\langle fu_l^2\rangle}{\langle u_l^2\rangle}\right], \tag{15}$$

which is the mean of $\rho$ weighted with the squared potential of the pattern.

Under the inversion $\mathbf n\to-\mathbf n$, the function $u_l$ acquires the factor $(-1)^l$. At first order in $\eta$, an even $f$ therefore couples ranks of equal parity, and an odd $f$ couples ranks of opposite parity. For odd $f$ all diagonal linear terms vanish. The lowest terms that remain are the pair $(l,l+1)$, $(l+1,l)$ at first order and the diagonal term at second order:

$$s^2-s_0^2=-2(2l+3)\,\eta\,\langle fu_lu_{l+1}\rangle+(l+1)(2l+3)\,\eta^2\langle f^2u_l^2\rangle+\dots \tag{16}$$

Relative to $s_0^2$ these are of order $\eta t$ and $\eta^2$, so both belong to the first correction when $\eta$ and $t$ are counted alike. A term with $j$ powers of an odd $f$ vanishes unless $j+l+l'$ is even. The total order in $\eta$ and $t$ is consequently even, and the relative remainder in (16) is of fourth order.

## The tetrahedral pattern

For the pattern $w$ the total charge is zero, so $u_0=0$. The central site contributes to no higher rank, and for $l\ge1$

$$u_l=-\frac{t^l}{4R}\sum_kP_l(\mu_k),\qquad\mu_k=\mathbf n\cdot\mathbf a_k.$$

The means of $\mu_k$, $\mu_k^2$, $\mu_k^3$ and $\mu_k^4$ over the four vertices are, in that order,

$$0,\qquad\tfrac13,\qquad\tfrac29K_3,\qquad\tfrac19\left[3-2\left(x^4+y^4+z^4\right)\right].$$

Substitution in the Legendre polynomials gives

$$u_1=u_2=0,\qquad u_3=-\frac{5t^3}{9R}K_3,\qquad u_4=-\frac{7t^4}{27R}K_4. \tag{17}$$

A charge shared equally among the four neighbours thus reproduces the potential of the same charge at the centre through rank 2. This is the sense in which the central atom is buried: the fit has to detect the transfer through its octupole and higher moments.

Distinct vertices have $\mathbf a_k\cdot\mathbf a_{k'}=-1/3$, so (4) gives

$$s_0^2=\frac1{R^2}\sum_{l\ge1}\frac{1+3P_l(-1/3)}{4(2l+1)}\,t^{2l}. \tag{18}$$

The terms $l=1,2,5$ vanish. The terms $l=3$ and $l=4$ have coefficients $5/63$ and $7/243$, which proves (9).

The corrections require averages of monomials. These vanish if any exponent is odd, and otherwise, with $(-1)!!=1$,

$$\langle x^{2a}y^{2b}z^{2c}\rangle=\frac{(2a-1)!!\,(2b-1)!!\,(2c-1)!!}{(2a+2b+2c+1)!!}.$$

It follows that

$$\langle K_3^2\rangle=\frac9{35},\qquad\langle K_4^2\rangle=\frac37,\qquad\langle K_3^2K_4\rangle=\frac{54}{385},\qquad\langle K_3^4\rangle=\frac{729}{5005}. \tag{19}$$

Every polynomial with full tetrahedral symmetry is a polynomial in $x^2+y^2+z^2$, $xyz$ and $x^4+y^4+z^4$. Up to degree 6 there is therefore one invariant harmonic at each of the degrees 0, 3, 4 and 6. The even function $K_3^2$ is a combination of those of degrees 0, 4 and 6. By (19), its constant part is $9/35$ and its coefficient of $K_4$ is $(54/385)/(3/7)=18/55$. The rest has the value $32/77$ at $\mathbf a_k$, so

$$K_3^2=\frac9{35}+\frac{18}{55}K_4+\frac{32}{77}K_6. \tag{20}$$

This identifies the $K_6$ of statement 3 as the harmonic of degree 6. Multiplying (20) by $K_3^2$ and averaging gives

$$\langle K_3^2K_6\rangle=\frac{81}{1001}.$$

**Even shapes.** With $l=3$, equation (8) reads

$$\frac{\delta s}{s_0}=-\frac{140}9\,\eta\,\langle fK_3^2\rangle+O(\eta t,\eta^2).$$

By (20), a deformation of zero mean enters this term through its projections on $K_4$ and $K_6$, whatever other harmonics it contains. Inserting $\langle K_3^2K_4\rangle$ and $\langle K_3^2K_6\rangle$ gives the two coefficients in (10). An even $f$ does not couple rank 3 to rank 4, so the term in $\eta t$ is absent.

**Odd shape.** For $f=K_3$, equations (16), (17) and (19) give

$$R^2\left(s^2-s_0^2\right)=-18\cdot\frac59\cdot\frac7{27}\cdot\frac{54}{385}\,\eta t^7+36\cdot\frac{25}{81}\cdot\frac{729}{5005}\,\eta^2t^6+\dots=-\frac4{11}\,\eta t^7+\frac{1620}{1001}\,\eta^2t^6+\dots$$

Division by the leading term of $2R^2s_0^2$, which is $10t^6/63$, yields (11).

The signs follow from the lobes of $u_3^2$, which peak at the eight directions $\pm\mathbf a_k$. For $\eta>0$ both $K_4$ and $K_6$ move all eight peaks outward and, since $\langle K_3^2K_4\rangle$ and $\langle K_3^2K_6\rangle$ are positive, weaken the signal. The shape $K_3$ moves four outward and four inward, and the linear changes of the octupole signal cancel. By (17), $u_4$ reinforces $u_3$ at $\mathbf a_k$ and opposes it at $-\mathbf a_k$, so the outward lobes are the stronger ones and a negative term in $\eta t$ survives. The positive term in $\eta^2$ comes from the convexity of $\rho^{-8}$.

## The smallest singular value

The singular values refer to all patterns, including those that change the total charge. On a grid of tetrahedral symmetry, the five-site matrix $A$ separates into two parts. Three patterns lie on the methyl carbons and sum to zero; each has a dipole moment and a singular value of order $t/R$. The other two are spanned by the orthonormal patterns $(1,0,0,0,0)$ and $(0,\tfrac12,\tfrac12,\tfrac12,\tfrac12)$. Their potentials are $U=1/\rho$ and $2(U-V)$, where $V$ is the potential of $w$. The corresponding $2\times2$ block $B$ has

$$\det B=4\left[\langle U^2\rangle s^2-\langle UV\rangle^2\right],\qquad\operatorname{tr}B=5\langle U^2\rangle-8\langle UV\rangle+4s^2.$$

The overlap $\langle UV\rangle$ vanishes on the sphere and is $O(\eta t^3)$ on the deformed grid. For small $t$ the smaller eigenvalue of $B$ is the smallest of all five, and it equals $\det B/\operatorname{tr}B$ up to a relative error $O(t^6)$. Hence

$$\sigma_5^2=\frac45\left[s^2-\frac{\langle UV\rangle^2}{\langle U^2\rangle}\right]\left[1+O(\eta t^3,t^6)\right]. \tag{21}$$

The subtracted term is quadratic in $\eta$, so the linear terms of (10) and (11) also give the relative change of $\sigma_5$. For $f=K_3$ the grid couples the monopole to the octupole:

$$\langle UV\rangle=-\frac{5\eta}R\langle K_3u_3\rangle+\dots=\frac{5\,\eta t^3}{7R^2}+\dots$$

The subtracted term is then $\tfrac{45}7\eta^2$ times $s_0^2$ at leading order, and

$$\frac{\delta\sigma_5}{\sigma_5}=-\frac{126}{55}\,\eta t+\left(\frac{1458}{143}-\frac{45}{14}\right)\eta^2+\dots \tag{22}$$

A fit with free total charge can thus cancel part of the octupole signal on this grid by adding a small monopole.

## Size of the correction in the neopentane model

The model has an assumed carbon–carbon distance $d$ of 1.5 Å, an assumed mean grid radius $R$ of 4 Å, an assumed deformation amplitude $\eta$ of 0.05 and an assumed tolerance $\tau$ of 10 mV. All the numbers below belong to this model. The ratio $t$ is 0.375.

On the sphere, (18) gives a signal $s_0$ that is 1.52 % of the signal $1/R$ of a lone unit charge at the centre. Transferring one elementary charge to the central carbon changes the grid potential by 54.9 mV, root mean square. By (2), the central charge is undetermined within ±0.182 $e$.

The table compares three evaluations of $\delta s/s_0$. The first is the term linear in $\eta$ in (10) or (11). The second is the linear term (14), with all ranks kept. The third is a numerical integration of (1) on the deformed surface, with no expansion in $\eta$ or $t$; the last column follows from it by (2).

| Shape $f$ | Linear term, leading order in $t$ (%) | Linear term, all ranks (%) | Direct integration (%) | $\Delta$ |
|---|---|---|---|---|
| $K_3$ | -4.3 | -4.8 | -2.3 | 0.187 |
| $K_4$ | -10.9 | -10.4 | -8.7 | 0.200 |
| $K_6$ | -6.3 | -6.7 | -5.7 | 0.193 |

All three deformations weaken the signal at this positive amplitude. In each row the direct change is smaller in magnitude than the linear term (14), so the higher orders in $\eta$ have a positive sum. The shape $K_4$ has the largest effect; by (15) it acts at leading order as a sphere of radius 4.11 Å.

For $K_3$ the quadratic term of (11) is 2.5 %, more than half the magnitude of the linear term. Their sum is -1.7 %, against the direct value of -2.3 %. The two terms cancel at $\eta=91t/405$, which here is 0.0843. Reversing the sign of $\eta$ draws the grid inward over the methyl carbons and makes the terms add: (11) then gives 6.8 %, and direct integration gives 7.3 %. For the smallest singular value at the original positive amplitude, (22) gives a change of -2.6 %, and diagonalising $B$ with directly integrated elements gives -2.9 %.

These percentages refer to fixed hydrogen charges. If those charges are freed, $w$ remains an admissible neutral pattern, so each $\Delta$ becomes a lower bound on the half-width of the tolerated interval of the central charge. Among the three grids of the table, dropping the spherical assumption raises this bound by at most 9.5 %, from 0.182 $e$ to 0.200 $e$.